**Two trial functions for the triangular inversion well**

The program compares z exp(−bz/2) (Fang-Howard) and z exp(−az²/2) (half-Gaussian) for an electron of mass m in the potential eFz with a hard wall at z = 0. Lengths are scaled by L = (ħ²/2meF)^(1/3) and energies by E0 = eFL. It asserts that finite-difference levels agree with the Airy zeros, and that direct numerical minimization reproduces the closed-form trial energies. It also asserts the virial relation, the slopes at the wall and the overlap bound. The output gives ground-energy errors of 5.92 percent for Fang-Howard and 0.285 percent for the half-Gaussian. Cancelling the quadratic term at the wall while keeping an exponential tail lowers the Fang-Howard error to 1.29 percent. For a mass of 0.9 m0 and a field of 0.5 MV/cm, the two energies are too high by 6.54 and 0.32 meV. The neglected image potential alone would shift the level by 12.76 meV if the oxide were infinitely thick; a metal gate behind the 3 nm of oxide assumed here would reduce that shift to about 5 meV.

## Program and output

```python
# Result under test: for an electron in V = e F z (z > 0) with a hard wall at
# z = 0, the optimized Fang-Howard function z exp(-b z/2) has a ground-energy
# error near 6 percent, and the half-Gaussian z exp(-a z^2/2) near 0.3 percent.
# Symbols: m mass along z, F field, L = (hbar^2/(2 m e F))^(1/3), E0 = e F L.
# Reduced problem: -psi'' + z psi = eps psi, with z in L and eps in E0.
# A trial shape f(kappa z) has kinetic mean T and position mean X at kappa = 1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar, brentq
from scipy.special import airy, ai_zeros, gamma

nodes, weights = np.polynomial.legendre.leggauss(600)
x_grid, x_weight = 30 * (nodes + 1), 30 * weights      # interval 0..60
z_grid, z_weight = 10 * (nodes + 1), 10 * weights      # interval 0..20


def fd_levels(coef, potential, zmax, n=4000):
    """Two lowest levels of -coef d2/dz2 + potential, finite differences."""
    h = zmax / (n + 1)
    z = h * np.arange(1, n + 1)
    return eigh_tridiagonal(2 * coef / h**2 + potential(z),
                            -coef / h**2 * np.ones(n - 1),
                            eigvals_only=True, select='i', select_range=(0, 1))


def trial_means(shape, kappa):
    """Norm, <p^2/hbar^2> and <z> by quadrature; complex-step derivative."""
    z, w = x_grid / kappa, x_weight / kappa
    psi = shape(kappa * z)
    step = 1e-30
    slope = np.imag(shape(kappa * (z + 1j * step))) / step
    norm = np.sum(w * psi**2)
    return norm, np.sum(w * slope**2) / norm, np.sum(w * z * psi**2) / norm


def optimize(shape, coef=1.0, force=1.0):
    def energy(kappa):
        _, kinetic, position = trial_means(shape, kappa)
        return coef * kinetic + force * position
    best = minimize_scalar(energy, bounds=(0.2, 6), method='bounded',
                           options={'xatol': 1e-9})
    return best.x, best.fun


def fang_howard(x):
    return x * np.exp(-x / 2)


def half_gauss(x):
    return x * np.exp(-x**2 / 2)


def wall_corrected(x):
    return x * (1 + x / 2) * np.exp(-x / 2)


def best_energy(T, X):
    return 3 * (T * X**2 / 4)**(1 / 3)


def power_energy(p):
    T = (1 + p) * gamma(1 / p) / (4 * gamma(3 / p))
    return best_energy(T, gamma(4 / p) / gamma(3 / p))


# Exact levels and exact ground-state properties
airy_eps = -ai_zeros(10)[0]
eps1, eps2 = airy_eps[:2]
assert np.allclose(fd_levels(1, lambda z: z, 14), [eps1, eps2], atol=1e-5)


def exact_psi(z):
    return airy(z - eps1)[0] / abs(airy(-eps1)[1])


psi_exact = exact_psi(z_grid)
rho = psi_exact**2
assert abs(np.sum(z_weight * rho) - 1) < 1e-9          # also psi'(0)^2 = 1
mean_z = np.sum(z_weight * z_grid * rho)
mean_z2 = np.sum(z_weight * z_grid**2 * rho)
assert abs(mean_z - 2 * eps1 / 3) < 1e-8
assert abs(mean_z2 - 8 * eps1**2 / 15) < 1e-8
mean_T2 = np.sum(z_weight * (eps1 - z_grid)**2 * rho)
assert abs(mean_T2 - eps1**2 / 5) < 1e-8

# Closed-form trial results against direct numerical minimization
b_red = 6**(1 / 3)
a_red = (2 / (3 * np.sqrt(np.pi)))**(2 / 3)
eps_fh, eps_hg = 0.75 * 6**(2 / 3), 4.5 * a_red
eps_wall = best_energy(3 / 28, 30 / 7)
results = {}
for name, shape, T, X, kappa_formula, eps_formula, slope2 in (
        ('FH', fang_howard, 1 / 4, 3, b_red, eps_fh, 3),
        ('HG', half_gauss, 3 / 2, 2 / np.sqrt(np.pi), np.sqrt(a_red), eps_hg,
         8 / (3 * np.pi)),
        ('wall', wall_corrected, 3 / 28, 30 / 7, 20**(1 / 3), eps_wall, None)):
    _, kin, pos = trial_means(shape, 1.0)
    assert abs(kin - T) < 1e-8 and abs(pos - X) < 1e-8
    kappa, eps = optimize(shape)
    assert abs(kappa / kappa_formula - 1) < 1e-5
    assert abs(eps - eps_formula) < 1e-8 and eps > eps1
    norm, _, position = trial_means(shape, kappa)
    assert abs(position - 2 * eps / 3) < 1e-5
    wall_slope2 = kappa**2 / norm                      # all shapes start as x
    if slope2 is not None:
        assert abs(wall_slope2 - slope2) < 1e-4
    psi = shape(kappa * z_grid) / np.sqrt(norm)
    loss = 1 - np.sum(z_weight * psi * psi_exact)**2
    bound = (eps - eps1) / (eps2 - eps1)
    assert 0 < loss <= bound
    far = shape(kappa * 5.0)**2 / norm
    results[name] = (position, wall_slope2, loss, bound, far)


def error(eps):
    return 100 * (eps / eps1 - 1)


assert 5.5 < error(eps_fh) < 6.5 and 0.25 < error(eps_hg) < 0.35
assert error(eps_wall) < 0.3 * error(eps_fh)
for p in (1.5, 1.8):
    assert abs(optimize(lambda x: x * np.exp(-x**p / 2))[1]
               - power_energy(p)) < 1e-6
best_p = minimize_scalar(power_energy, bounds=(1.2, 2.4), method='bounded')
assert 1.5 < best_p.x < 2 and best_p.fun > eps1
assert power_energy(1.5) > power_energy(2)
far_exact = exact_psi(5.0)**2
assert results['HG'][4] < far_exact < results['FH'][4]

# Example: round parameters, rough silicon (001) inversion-layer regime
m_z, m_t, field_MV = 0.9, 0.2, 0.5
eps_s, eps_ox, bending, gap = 12.0, 4.0, 1.0, 1.1
barrier, m_ox, t_ox = 3.0, 0.5, 3.0
n_inv, temperature, alpha = 1e11, 300.0, 0.5
force = field_MV * 0.1                                 # eV/nm
free_coef = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18    # eV nm^2
coef = free_coef / m_z
L = (coef / force)**(1 / 3)
E0 = force * L
E1 = eps1 * E0
for mass, push in ((m_z, force), (0.2, 0.1)):
    c = free_coef / mass
    length = (c / push)**(1 / 3)
    level = fd_levels(c, lambda z: push * z, 14 * length)[0]
    assert abs(level / (eps1 * push * length) - 1) < 1e-5
drive = m_z * sc.m_e * sc.e * field_MV * 1e8 / sc.hbar**2
b_nm = (12 * drive)**(1 / 3) * 1e-9
a_nm = (4 * drive / (3 * np.sqrt(np.pi)))**(2 / 3) * 1e-18
kb, efh = optimize(fang_howard, coef, force)
kg, ehg = optimize(half_gauss, coef, force)
assert abs(kb / b_nm - 1) < 1e-5 and abs(kg**2 / a_nm - 1) < 1e-5
assert abs(efh / (eps_fh * E0) - 1) < 1e-8
assert abs(ehg / (eps_hg * E0) - 1) < 1e-8

# Added potentials: diagonalization against first-order perturbation theory
width = 2 * bending / force
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
image = coulomb / (4 * eps_s) * (eps_s - eps_ox) / (eps_s + eps_ox)
inv_field = sc.e * n_inv * 1e4 / (eps_s * sc.epsilon_0) * 1e-9


def inversion_potential(z):
    h = z[1] - z[0]
    below = np.cumsum(exact_psi(z / L)**2 / L) * h
    return inv_field * np.cumsum(1 - below) * h


def level_shift(extra):
    changed = fd_levels(coef, lambda z: force * z + extra(z), 14 * L)[0]
    return changed - fd_levels(coef, lambda z: force * z, 14 * L)[0]


shift_image = level_shift(lambda z: image / z)
shift_dep = level_shift(lambda z: -force * z**2 / (2 * width))
shift_inv = level_shift(inversion_potential)
first_image = image * np.sum(z_weight * rho / z_grid) / L
first_dep = -force * (8 * eps1**2 / 15) * L**2 / (2 * width)
pair = z_weight * rho
first_inv = inv_field * L * (pair @ np.minimum.outer(z_grid, z_grid) @ pair)
assert 0.85 * first_image < shift_image < first_image
assert abs(shift_dep / first_dep - 1) < 0.05           # second-order remainder
assert abs(shift_inv / first_inv - 1) < 0.05           # second-order remainder


# Finite oxide barrier: psi and psi'/mass continuous, flat oxide barrier
def matching(eps):
    decay = np.sqrt(m_ox * (barrier - eps * E0) / free_coef)
    ai, aip = airy(-eps)[:2]
    return aip / (L * m_z) - decay * ai / m_ox


shift_ox = (brentq(matching, 1.1, eps1) - eps1) * E0
decay_ox = np.sqrt(m_ox * (barrier - E1) / free_coef)
first_ox = -force * m_ox / (m_z * decay_ox)
assert abs(shift_ox / first_ox - 1) < 0.05             # higher orders in depth
shift_np = -alpha * eps1**2 / 5 * E0**2

# Leakage width: WKB transmission times classical attempt rate
ox_field = eps_s * force / eps_ox
depth = (np.arange(2000) + 0.5) * t_ox / 2000
action = np.sum(np.sqrt(m_ox * (barrier - E1 - ox_field * depth)
                        / free_coef)) * t_ox / 2000
leak = np.exp(-2 * action) * force / (2 * np.sqrt(E1 / coef))

# Subband populations without degeneracy: two valleys heavy, four light along z
kT = sc.k * temperature / sc.e
E_light = eps1 * (free_coef / m_t)**(1 / 3) * force**(2 / 3)
heavy = 2 * m_t * np.exp(-(airy_eps * E0 - E1) / kT)
light = 4 * np.sqrt(m_t * m_z) * np.exp(-(airy_eps / eps1 * E_light - E1) / kT)
ground_share = heavy[0] / (heavy.sum() + light.sum())
state_density = 2 * m_t * sc.m_e * sc.e / (np.pi * sc.hbar**2) * 1e-4
filling = n_inv * ground_share / (state_density * kT)
n_dep = eps_s * sc.epsilon_0 * field_MV * 1e8 / sc.e * 1e-4
doping = n_dep / (width * 1e-7)
margin = gap - bending + E1
assert filling < 0.1 and margin > 0

print(f"exact eps1, eps2 = {eps1:.5f}, {eps2:.5f} E0")
print(f"Fang-Howard: b = {b_red:.5f} /L, energy = {eps_fh:.5f} E0")
print(f"half-Gaussian: a = {a_red:.5f} /L^2, energy = {eps_hg:.5f} E0")
print(f"energy error: FH {error(eps_fh):.2f} %, HG {error(eps_hg):.3f} %")
print(f"FH without z^2 term: {eps_wall:.5f} E0, error {error(eps_wall):.2f} %")
print(f"power p=1.5: {power_energy(1.5):.5f} E0, "
      f"error {error(power_energy(1.5)):.3f} %")
print(f"best power p = {best_p.x:.3f}, error {error(best_p.fun):.4f} %")
print(f"mean z: exact {mean_z:.4f}, FH {results['FH'][0]:.4f}, "
      f"HG {results['HG'][0]:.4f} L")
print(f"psi'(0)^2: exact 1 (tested), FH {results['FH'][1]:.4f}, "
      f"HG {results['HG'][1]:.4f} /L^3")
for name in ('FH', 'HG'):
    print(f"{name} overlap loss 1-S^2 = {results[name][2]:.5f}, "
          f"upper bound {results[name][3]:.5f}")
print(f"density at 5L: exact {far_exact:.2e}, FH {results['FH'][4]:.2e}, "
      f"HG {results['HG'][4]:.2e} /L")
print(f"input: mass along z {m_z} m0, field {field_MV} MV/cm")
print(f"input: other mass {m_t} m0, temperature {temperature:.0f} K")
print(f"input: permittivities {eps_s:.0f} (semiconductor), {eps_ox:.0f} (oxide)")
print(f"input: band bending {bending} eV, gap {gap} eV")
print(f"input: oxide barrier {barrier} eV, mass {m_ox} m0, width {t_ox} nm")
print(f"input: inversion density {n_inv:.1e} /cm2")
print(f"input: nonparabolicity {alpha} /eV")
print(f"hbar^2/2m = {coef:.5f} eV nm^2; force = {force:.3f} eV/nm")
print(f"L = {L:.4f} nm; E0 = {1e3*E0:.3f} meV")
print(f"b = {b_nm:.4f} /nm; a = {a_nm:.4f} /nm^2")
print(f"ground energy exact model = {1e3*E1:.2f} meV")
print(f"ground energy FH = {1e3*efh:.2f} meV, excess {1e3*(efh-E1):.2f} meV")
print(f"ground energy HG = {1e3*ehg:.2f} meV, excess {1e3*(ehg-E1):.2f} meV")
print(f"mean z: exact {mean_z*L:.3f}, FH {results['FH'][0]*L:.3f}, "
      f"HG {results['HG'][0]*L:.3f} nm")
print(f"image shift, infinitely thick oxide = {1e3*shift_image:+.2f} meV "
      f"(first order {1e3*first_image:+.2f})")
print(f"oxide penetration shift = {1e3*shift_ox:+.2f} meV "
      f"(first order {1e3*first_ox:+.2f})")
print(f"depletion curvature shift = {1e3*shift_dep:+.2f} meV "
      f"(first order {1e3*first_dep:+.2f})")
print(f"inversion charge shift = {1e3*shift_inv:+.2f} meV "
      f"(first order {1e3*first_inv:+.2f})")
print(f"nonparabolicity shift, first order = {1e3*shift_np:+.2f} meV")
print(f"oxide leakage width, WKB = {leak:.1e} eV")
print(f"oxide field = {10*ox_field:.2f} MV/cm")
print(f"depletion: width {width:.1f} nm, charge {n_dep:.2e} /cm2")
print(f"implied doping = {doping:.2e} /cm3")
print(f"thermal energy = {1e3*kT:.2f} meV")
print(f"gap to second subband, same valleys = {1e3*(eps2-eps1)*E0:.2f} meV")
print(f"lowest level, other valleys = {1e3*E_light:.2f} meV")
print(f"ground-subband population, hard-wall linear well = {100*ground_share:.1f} %")
print(f"ground density/(state density kT) = {filling:.4f}")
print(f"level above bulk valence edge = {1e3*margin:.1f} meV")
print("tests ok")
```

Running it gives:

```
exact eps1, eps2 = 2.33811, 4.08795 E0
Fang-Howard: b = 1.81712 /L, energy = 2.47645 E0
half-Gaussian: a = 0.52106 /L^2, energy = 2.34478 E0
energy error: FH 5.92 %, HG 0.285 %
FH without z^2 term: 2.36831 E0, error 1.29 %
power p=1.5: 2.34723 E0, error 0.390 %
best power p = 1.747, error 0.0063 %
mean z: exact 1.5587, FH 1.6510, HG 1.5632 L
psi'(0)^2: exact 1 (tested), FH 3.0000, HG 0.8488 /L^3
FH overlap loss 1-S^2 = 0.03273, upper bound 0.07906
HG overlap loss 1-S^2 = 0.00180, upper bound 0.00381
density at 5L: exact 2.91e-04, FH 8.50e-03, HG 4.67e-05 /L
input: mass along z 0.9 m0, field 0.5 MV/cm
input: other mass 0.2 m0, temperature 300 K
input: permittivities 12 (semiconductor), 4 (oxide)
input: band bending 1.0 eV, gap 1.1 eV
input: oxide barrier 3.0 eV, mass 0.5 m0, width 3.0 nm
input: inversion density 1.0e+11 /cm2
input: nonparabolicity 0.5 /eV
hbar^2/2m = 0.04233 eV nm^2; force = 0.050 eV/nm
L = 0.9460 nm; E0 = 47.301 meV
b = 1.9208 /nm; a = 0.5822 /nm^2
ground energy exact model = 110.60 meV
ground energy FH = 117.14 meV, excess 6.54 meV
ground energy HG = 110.91 meV, excess 0.32 meV
mean z: exact 1.475, FH 1.562, HG 1.479 nm
image shift, infinitely thick oxide = +12.76 meV (first order +13.24)
oxide penetration shift = -4.48 meV (first order -4.51)
depletion curvature shift = -1.66 meV (first order -1.63)
inversion charge shift = +1.66 meV (first order +1.67)
nonparabolicity shift, first order = -1.22 meV
oxide leakage width, WKB = 6.1e-18 eV
oxide field = 1.50 MV/cm
depletion: width 40.0 nm, charge 3.32e+12 /cm2
implied doping = 8.29e+17 /cm3
thermal energy = 25.85 meV
gap to second subband, same valleys = 82.77 meV
lowest level, other valleys = 182.59 meV
ground-subband population, hard-wall linear well = 76.5 %
ground density/(state density kT) = 0.0177
level above bulk valence edge = 210.6 meV
tests ok
```
